**Numerical test of 3PV = 2T + V_C for a Coulomb crystal**

Here P = −dE/dV is the pressure along uniform scaling, V the cell volume, T the electronic kinetic energy and V_C the total Coulomb energy with periodic images. The program diagonalizes a two-electron model crystal and asserts that energy derivatives agree with 2T + V_C in a compressed cell, in a stretched cell and in three basis sizes. It also asserts that the zero of 2T + V_C is the energy minimum, and that a film with a free normal has in-plane stress −(2T + V_C)/(2V). Two failures are tested: a fixed plane-wave cutoff changes the energy slope, and softened nuclei of fixed width w require the extra term w ∂E/∂w. The image sums are compared with a direct sum over neutral blocks. For free F⁻ in Hartree–Fock, the program asserts that optimizing one common basis scale by energy alone removes the virial residual. The output shows that the virial residuals of free Li⁺ and F⁻ in fixed Gaussian bases correspond to false pressures from 24 GPa down to 2.4 GPa at the volume of LiF, where the chosen film stress is 0.5 GPa. These figures show only a possible size of the absolute error in the crystal: the residual of a bonded ion differs, and much of it may cancel against an unstrained reference. The vibrational and relativistic figures are printed as size estimates and are not tested.

## Numerical check

```python
# Result under test: for a Coulomb crystal in a variational ground state whose
# trial space scales with the cell,  3 P V = 2 T + V_C,  P = -dE/dV.
# T: kinetic energy, V_C: total Coulomb energy (all pairs and periodic images),
# V: cell volume. Rydberg units: hbar^2/2m = 1, e^2 = 2, lengths in bohr.
# Model: nuclei of charge 1 at corner and centre of the cell, two interacting
# electrons (singlet), Bloch phase of a quarter turn along each axis.
# Second part: free Li+ and F- ions in Hartree-Fock, for possible error sizes in LiF.
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import csr_matrix, diags, identity, kron
from scipy.sparse.linalg import eigsh
from scipy.special import erfc
from pyscf import gto, scf

BOHR = const.physical_constants["Bohr radius"][0]
RY_J = const.physical_constants["Rydberg constant times hc in J"][0]
RY_EV = RY_J / const.e
GPA = RY_J / BOHR**3 / 1e9          # one Ry/bohr^3 in GPa
PHASE = np.array([0.25, 0.25, 0.25])  # Bloch vector in reciprocal-cell units


def integer_box(m):
    r = np.arange(-m, m + 1)
    return np.array(np.meshgrid(r, r, r, indexing="ij")).reshape(3, -1).T


BOX = integer_box(5)


def periodic_potential(L, r, split=2.5):
    """Zero-mean potential at r of a unit charge lattice in a neutralizing background;
    at r = 0 the charge's own 1/r is removed."""
    vol = np.prod(L)
    s = split / vol ** (1 / 3)
    d = np.linalg.norm(r + BOX * L, axis=1)
    own_site = d < 1e-10
    d = d[~own_site]
    G = 2 * np.pi * BOX[np.any(BOX != 0, axis=1)] / L
    G2 = (G**2).sum(1)
    total = (erfc(s * d) / d).sum() - np.pi / (s**2 * vol)
    total += 4 * np.pi / vol * (np.exp(-G2 / (4 * s**2)) / G2 * np.cos(G @ r)).sum()
    return total - (2 * s / np.sqrt(np.pi) if own_site.any() else 0.0)


@lru_cache(maxsize=None)
def plane_waves(cut):
    """Integer labels with |n + PHASE|^2 <= cut, and the index lists of all
    two-electron scatterings (n1, n2) -> (n1 + q, n2 - q)."""
    n = BOX[((BOX + PHASE) ** 2).sum(1) <= cut]
    N = len(n)
    dif = (n[:, None] - n[None, :]).reshape(-1, 3)
    key = (dif + 20) @ np.array([4096, 64, 1])
    order = np.argsort(key, kind="stable")
    groups = np.split(order, np.flatnonzero(np.diff(key[order])) + 1)
    rows, cols, qs = [], [], []
    for g in groups:
        q = dif[g[0]]
        if not q.any():
            continue
        dst, src = g // N, g % N
        rows.append((dst[:, None] * N + src[None, :]).ravel())
        cols.append((src[:, None] * N + dst[None, :]).ravel())
        qs.append(np.repeat(q[None, :], len(g) ** 2, axis=0))
    return n, dif, np.concatenate(rows), np.concatenate(cols), np.concatenate(qs)


def ground_state(L, cut, width=0.0):
    """Returns E, T, V_C per cell in Ry. width > 0 softens the nuclei."""
    L = np.asarray(L, float)
    vol = np.prod(L)
    n, dif, rows, cols, qs = plane_waves(cut)
    N = len(n)
    kin = ((2 * np.pi * (n + PHASE) / L) ** 2).sum(1)
    t_diag = (kin[:, None] + kin[None, :]).ravel()
    G2 = ((2 * np.pi * dif / L) ** 2).sum(1)
    moving = G2 > 0
    U = np.zeros(N * N)
    structure = 1 + (-1.0) ** np.abs(dif[moving].sum(1))
    U[moving] = (-8 * np.pi / (vol * G2[moving]) * structure
                 * np.exp(-G2[moving] * width**2 / 4))
    U = csr_matrix(U.reshape(N, N))
    q2 = ((2 * np.pi * qs / L) ** 2).sum(1)
    coulomb = csr_matrix((8 * np.pi / (vol * q2), (rows, cols)), shape=(N * N, N * N))
    one = identity(N, format="csr")
    coulomb = (coulomb + kron(U, one) + kron(one, U)).tocsr()
    shift = (4 * periodic_potential(L, np.zeros(3)) + 2 * periodic_potential(L, L / 2)
             + 8 * np.pi * width**2 / vol)
    start = np.zeros(N * N)
    zero = int(np.flatnonzero(~n.any(axis=1))[0])
    start[zero * N + zero] = 1.0
    val, vec = eigsh((coulomb + diags(t_diag)).tocsr(), k=1, which="SA",
                     v0=start, ncv=40, tol=0)
    c = vec[:, 0]
    return val[0] + shift, c @ (t_diag * c), c @ (coulomb @ c) + shift


def slope(f, h=0.005):
    """Fourth-order central derivative of f at 0."""
    return (8 * (f(h) - f(-h)) - (f(2 * h) - f(-2 * h))) / (12 * h)


# Image sums: independence of the splitting, and a direct sum over neutral blocks
unit = np.ones(3)
xi, psi_c = periodic_potential(unit, 0 * unit), periodic_potential(unit, unit / 2)
assert abs(xi - periodic_potential(unit, 0 * unit, 2.0)) < 1e-9
assert abs(psi_c - periodic_potential(unit, unit / 2, 2.0)) < 1e-9
centres = integer_box(10).astype(float)
corners = np.array([[i, j, k] for i in (-.5, .5) for j in (-.5, .5) for k in (-.5, .5)])
sites = np.vstack([centres] + [centres + c for c in corners])
charge = np.concatenate([np.ones(len(centres)), -np.ones(8 * len(centres)) / 8])


def direct_potential(r):
    d = np.linalg.norm(sites - r, axis=1)
    keep = d > 1e-10
    return (charge[keep] / d[keep]).sum()


direct = 0.5 * (direct_potential(0 * unit) - direct_potential(unit / 2))
assert abs(direct - (xi - psi_c)) < 1e-4
print("MODEL CRYSTAL (Rydberg units)")
print(f"image constant times a = {xi:.6f}; centre potential times a = {psi_c:.6f}")
print(f"alternating-charge pair energy times a/e^2: direct {direct:.5f}, "
      f"image sums {xi - psi_c:.5f}")

# Pressure from energy differences against 2T + V_C
CUT = 5.0
print(f"plane waves per electron, main basis = {len(plane_waves(CUT)[0])}")
for a in (2.0, 3.0):
    E, T, VC = ground_state(a * unit, CUT)
    from_energy = -slope(lambda x: ground_state(a * np.exp(x) * unit, CUT)[0])
    assert abs(from_energy - (2 * T + VC)) < 1e-5
    print(f"a = {a:.1f} bohr: E = {E:.5f}, T = {T:.5f}, V_C = {VC:.5f} Ry")
    print(f"  2T+V_C = {2*T+VC:.6f} Ry; -dE/dln(a) = {from_energy:.6f} Ry; "
          f"P = {from_energy/(3*a**3):.6f} Ry/bohr^3")

# The relation holds in each scaling basis, while the pressure still moves
print("basis size at a = 3.0 bohr:")
by_basis = []
for cut in (3.0, 5.0, 8.0):
    E, T, VC = ground_state(3 * unit, cut)
    diff = -slope(lambda x: ground_state(3 * np.exp(x) * unit, cut)[0])
    assert abs(diff - (2 * T + VC)) < 1e-5
    by_basis.append(diff)
    print(f"  {len(plane_waves(cut)[0]):3d} waves: E = {E:.5f} Ry, "
          f"2T+V_C = {2*T+VC:.5f} Ry, -dE/dln(a) = {diff:.5f} Ry")
assert abs(by_basis[0] - by_basis[-1]) > 1e-4

# Zero of 2T + V_C is the minimum of the energy


def virial_sum(a):
    _, T, VC = ground_state(a * unit, CUT)
    return 2 * T + VC


a0 = brentq(virial_sum, 1.6, 4.0, xtol=1e-9)
E0, T0, VC0 = ground_state(a0 * unit, CUT)
a_min = minimize_scalar(lambda a: ground_state(a * unit, CUT)[0],
                        bounds=(1.6, 4.0), method="bounded", options={"xatol": 1e-7}).x
assert abs(a_min - a0) < 1e-4
print(f"zero pressure: a0 from 2T+V_C=0 is {a0:.5f} bohr, from minimum of E {a_min:.5f} bohr")
print(f"  E = {E0:.5f}, T = {T0:.5f}, V_C = {VC0:.5f} Ry")

# Fixed cutoff: the number of waves changes with the cell
step = 0.08


def cutoff_energy(sign, fixed_cutoff):
    ratio = 1 + sign * step
    return ground_state(a0 * ratio * unit, CUT * ratio**2 if fixed_cutoff else CUT)[0]


wide = [-(cutoff_energy(1, f) - cutoff_energy(-1, f)) / (2 * step) for f in (False, True)]
assert abs(wide[1] - wide[0]) > 1e-3
print(f"-a dE/da at a0 over +-{100*step:.0f}%: fixed labels {wide[0]:.4f} Ry, "
      f"fixed cutoff {wide[1]:.4f} Ry")

# Softened nuclei with a fixed width need the extra term w dE/dw
w = 0.3
E, T, VC = ground_state(3 * unit, CUT, w)
soft_p = -slope(lambda x: ground_state(3 * np.exp(x) * unit, CUT, w)[0])
soft_w = slope(lambda x: ground_state(3 * unit, CUT, w * np.exp(x))[0])
assert abs(soft_p - (2 * T + VC + soft_w)) < 1e-5
assert abs(soft_w) > 1e-3
print(f"softened nuclei, w = {w} bohr, a = 3.0 bohr: 3PV = {soft_p:.5f} Ry, "
      f"2T+V_C = {2*T+VC:.5f} Ry, w dE/dw = {soft_w:.5f} Ry")

# Film: 2 percent in-plane misfit, free normal
misfit = 0.02
a_film = a0 * (1 + misfit)
c_film = minimize_scalar(lambda c: ground_state([a_film, a_film, c], CUT)[0],
                         bounds=(0.8 * a0, 1.2 * a0), method="bounded",
                         options={"xatol": 1e-7}).x
assert 0.81 * a0 < c_film < 1.19 * a0
cell = np.array([a_film, a_film, c_film])
E, T, VC = ground_state(cell, CUT)
vol = np.prod(cell)
in_plane = slope(lambda x: ground_state(cell * np.exp([x, x, 0]), CUT)[0])
normal = slope(lambda x: ground_state(cell * np.exp([0, 0, x]), CUT)[0])
stress, stress_virial = in_plane / (2 * vol), -(2 * T + VC) / (2 * vol)
assert abs(in_plane + normal + 2 * T + VC) < 1e-5
assert abs(normal) < 1e-4 and abs(stress - stress_virial) * vol < 1e-4
print(f"film, misfit {100*misfit:.0f}%: a = {a_film:.5f}, relaxed c = {c_film:.5f} bohr, "
      f"V = {vol:.4f} bohr^3")
print(f"  2T+V_C = {2*T+VC:.6f} Ry; V*sigma_zz = {normal:.1e} Ry")
print(f"  in-plane stress: from E {stress:.7f}, from 2T+V_C {stress_virial:.7f} Ry/bohr^3"
      f" = {stress_virial*GPA:.1f} GPa")


# LiF: possible size of absolute errors, from free ions that feel no pressure
def ion(symbol, ion_charge, basis, scale=1.0, relativistic=False):
    """Hartree-Fock E, T, V_C in Ry; scale multiplies all inverse lengths."""
    shells = [[sh[0]] + [[p[0] * scale**2] + list(p[1:]) for p in sh[1:]]
              for sh in gto.basis.load(basis, symbol)]
    mol = gto.M(atom=f"{symbol} 0 0 0", charge=ion_charge, basis={symbol: shells}, verbose=0)
    mf = scf.RHF(mol)
    if relativistic:
        mf = mf.sfx2c1e()
    mf.chkfile = None
    mf.conv_tol = 1e-12
    energy = mf.kernel()
    assert mf.converged
    kinetic = np.einsum("ij,ji->", mol.intor("int1e_kin"), mf.make_rdm1())
    return 2 * energy, 2 * kinetic, 2 * (energy - kinetic)


a_lif = 0.40e-9                      # rough lattice parameter, m
v_lif = a_lif**3 / 4                 # volume per formula unit, m^3
print("LiF SIZES (per formula unit)")
print(f"rough a = {a_lif*1e9:.2f} nm, V = {v_lif*1e27:.4f} nm^3")
for basis in ("6-31g", "def2-tzvp", "def2-qzvp"):
    li, fl = ion("Li", 1, basis), ion("F", -1, basis)
    res = [2 * x[1] + x[2] for x in (li, fl)]
    false_p = sum(res) * RY_J / (3 * v_lif) / 1e9
    print(f"  {basis:10s} 2T+V_C: Li+ {res[0]*RY_EV:.4f} eV, F- {res[1]*RY_EV:.4f} eV; "
          f"false P = {false_p:.3f} GPa")
t_total = (li[1] + fl[1]) * RY_EV
shift_rel = (ion("F", -1, "def2-qzvp", relativistic=True)[0] - fl[0]) * RY_EV

# One common length scale, chosen by energy alone, must remove the residual
before = ion("F", -1, "6-31g")
best = minimize_scalar(lambda s: ion("F", -1, "6-31g", s)[0], bounds=(0.97, 1.03),
                       method="bounded", options={"xatol": 1e-7}).x
after = ion("F", -1, "6-31g", best)
assert after[0] <= before[0] + 1e-9
assert abs(2 * after[1] + after[2]) < 5e-3   # flat minimum limits the scale
print(f"F- 6-31g, best scale = {best:.6f}: 2T+V_C {(2*before[1]+before[2])*RY_EV:.4f} -> "
      f"{(2*after[1]+after[2])*RY_EV:.4f} eV, energy gain {(before[0]-after[0])*RY_EV:.4f} eV")

film_stress = 0.5e9                  # chosen biaxial tension, Pa
needed = 2 * film_stress * v_lif / const.e
print(f"film stress {film_stress/1e9:.1f} GPa: |2T+V_C| = {needed:.4f} eV; "
      f"T of the two ions = {t_total:.1f} eV; |2T+V_C|/2T = {needed/(2*t_total):.2e}")

debye, grueneisen, temperature = 700.0, 1.6, 300.0   # rough values for LiF
x = debye / temperature
thermal = 3 / x**3 * quad(lambda t: t**3 / np.expm1(t), 0, x)[0]
zero_point = 2 * 9 / 8 * const.k * debye
vibration = zero_point + 2 * 3 * const.k * temperature * thermal
print(f"rough Debye temperature {debye:.0f} K, Grueneisen parameter {grueneisen}, "
      f"T = {temperature:.0f} K")
print(f"neglected vibrational pressure: zero-point {grueneisen*zero_point/v_lif/1e9:.2f} GPa, "
      f"total at {temperature:.0f} K {grueneisen*vibration/v_lif/1e9:.2f} GPa")
print(f"neglected relativistic energy shift of F- = {shift_rel:.3f} eV")
print("checks complete")
```

Running it gives:

```
MODEL CRYSTAL (Rydberg units)
image constant times a = -2.837297; centre potential times a = -0.801936
alternating-charge pair energy times a/e^2: direct -2.03536, image sums -2.03536
plane waves per electron, main basis = 45
a = 2.0 bohr: E = -2.98540, T = 3.93408, V_C = -6.91948 Ry
  2T+V_C = 0.948686 Ry; -dE/dln(a) = 0.948686 Ry; P = 0.039529 Ry/bohr^3
a = 3.0 bohr: E = -2.89535, T = 1.90903, V_C = -4.80438 Ry
  2T+V_C = -0.986313 Ry; -dE/dln(a) = -0.986313 Ry; P = -0.012177 Ry/bohr^3
basis size at a = 3.0 bohr:
   20 waves: E = -2.84902 Ry, 2T+V_C = -1.00581 Ry, -dE/dln(a) = -1.00581 Ry
   45 waves: E = -2.89535 Ry, 2T+V_C = -0.98631 Ry, -dE/dln(a) = -0.98631 Ry
   90 waves: E = -2.92145 Ry, 2T+V_C = -0.96527 Ry, -dE/dln(a) = -0.96527 Ry
zero pressure: a0 from 2T+V_C=0 is 2.29722 bohr, from minimum of E 2.29722 bohr
  E = -3.04672, T = 3.04672, V_C = -6.09344 Ry
-a dE/da at a0 over +-8%: fixed labels 0.0362 Ry, fixed cutoff 0.1125 Ry
softened nuclei, w = 0.3 bohr, a = 3.0 bohr: 3PV = -0.65477 Ry, 2T+V_C = -0.92913 Ry, w dE/dw = 0.27436 Ry
film, misfit 2%: a = 2.34316, relaxed c = 2.32470 bohr, V = 12.7635 bohr^3
  2T+V_C = -0.092495 Ry; V*sigma_zz = -2.0e-09 Ry
  in-plane stress: from E 0.0036234, from 2T+V_C 0.0036234 Ry/bohr^3 = 53.3 GPa
LiF SIZES (per formula unit)
rough a = 0.40 nm, V = 0.0160 nm^3
  6-31g      2T+V_C: Li+ -0.2871 eV, F- 7.5554 eV; false P = 24.261 GPa
  def2-tzvp  2T+V_C: Li+ 0.0035 eV, F- 3.1934 eV; false P = 10.671 GPa
  def2-qzvp  2T+V_C: Li+ 0.0000 eV, F- 0.7244 eV; false P = 2.418 GPa
F- 6-31g, best scale = 0.998073: 2T+V_C 7.5554 -> -0.0000 eV, energy gain 0.0073 eV
film stress 0.5 GPa: |2T+V_C| = 0.0999 eV; T of the two ions = 2904.0 eV; |2T+V_C|/2T = 1.72e-05
rough Debye temperature 700 K, Grueneisen parameter 1.6, T = 300 K
neglected vibrational pressure: zero-point 2.17 GPa, total at 300 K 3.12 GPa
neglected relativistic energy shift of F- = -2.259 eV
checks complete
```
